# Band-by-band conjugate gradients for a fixed plane-wave Hamiltonian: theory and settings, part 1

(Sections cited here and not found follow in the second part.)

## What the option does

For a fixed Hermitian Hamiltonian $H$ in $N_G$ plane waves at one $k$ point, the solver finds the bands one after another. Band $m$ minimises $E=\langle\psi|H|\psi\rangle$ over normalised vectors orthogonal to the computed bands $u_1,\dots,u_{m-1}$, which are orthonormal. Let $Q=1-\sum_{j<m}|u_j\rangle\langle u_j|$, and let $K$ be a Hermitian positive preconditioner. One step from $\psi_n$ is

1. $\lambda_n=\langle\psi_n|H|\psi_n\rangle$ and $\zeta_n=Q(\lambda_n-H)\psi_n$; stop if $\|\zeta_n\|<$ `tol`.
2. $\eta_n=P_nK\zeta_n$ with $P_n=Q-|\psi_n\rangle\langle\psi_n|$, and $g_n=\langle\eta_n|\zeta_n\rangle$.
3. $\phi_n=(1-|\psi_n\rangle\langle\psi_n|)(\eta_n+\gamma_n\phi_{n-1})$ with real $\gamma_n$, $\gamma_0=0$; $N_n=\|\phi_n\|$ and $\hat\phi_n=\phi_n/N_n$.
4. $\psi_{n+1}=\psi_n\cos\theta+\hat\phi_n\sin\theta$, where

$$\theta=\tfrac12\,\mathrm{atan2}(-2c,\;b-a),\qquad \lambda_{n+1}=\frac{a+b}{2}-R,\qquad R=\sqrt{\tfrac14(b-a)^2+c^2},$$

with $a=\lambda_n$, $b=\langle\hat\phi_n|H|\hat\phi_n\rangle$ and $c=\mathrm{Re}\langle\hat\phi_n|H|\psi_n\rangle$.

In exact arithmetic $\langle\hat\phi_n|H|\psi_n\rangle=-g_n/N_n$ is real and negative, so $0<\theta<\pi/2$ and each step lowers $E$. The constrained minimum is $\varepsilon_m$ if the $u_j$ span the exact lower eigenvectors and lies at or below $\varepsilon_m$ otherwise. The settings are `rule` (the choice of $\gamma$), `precond`, `tol` and the start vector. The algebra is in atomic units. The exact eigenpairs are $\varepsilon_1\le\varepsilon_2\le\dots$ and $v_j$. The formula for $\theta$ needs $H$ to be independent of $\psi$; if the potential follows the density during the rotation, $E(\theta)$ is no longer the single harmonic derived below.

## The constrained minimum

On the range of $Q$ the energy is $\langle\psi|QHQ|\psi\rangle$, so its minimum is the lowest eigenvalue of $QHQ$ on that subspace. If the $u_j$ span $v_1,\dots,v_{m-1}$, then $\psi=\sum_{l\ge m}\beta_lv_l$ with $\sum|\beta_l|^2=1$ and $E-\varepsilon_m=\sum_l|\beta_l|^2(\varepsilon_l-\varepsilon_m)\ge0$, with equality at $v_m$. For arbitrary $u_j$, the span of $v_1,\dots,v_m$ has dimension $m$ and the $m-1$ conditions $\langle u_j|\psi\rangle=0$ leave at least one nonzero vector in it. Its energy is a weighted mean of $\varepsilon_1,\dots,\varepsilon_m$, so the constrained minimum cannot exceed $\varepsilon_m$. A band computed on top of inexact lower bands is therefore not an upper bound to $\varepsilon_m$.

## Gradient and second derivative

Let $\mathcal R(\chi)=\langle\chi|H|\chi\rangle/\langle\chi|\chi\rangle$, $\psi$ normalised, $\lambda=\mathcal R(\psi)$. Subtracting $\lambda$,

$$\mathcal R(\psi+xd)-\lambda=\frac{2x\,\mathrm{Re}\langle d|H-\lambda|\psi\rangle+x^2\langle d|H-\lambda|d\rangle}{1+2x\,\mathrm{Re}\langle d|\psi\rangle+x^2\|d\|^2},$$

because $\langle\psi|H-\lambda|\psi\rangle=0$. The first-order change is $-2x\,\mathrm{Re}\langle d|(\lambda-H)\psi\rangle$. An allowed displacement has $Qd=d$, so $Q$ may be moved onto the right-hand vector, and the change is $-2x\,\mathrm{Re}\langle d|\zeta\rangle$. Thus $\zeta$ is the direction of steepest descent within the constraint. It is orthogonal to $\psi$, since $\langle\psi|\zeta\rangle=\langle\psi|\lambda-H|\psi\rangle=0$ when $Q\psi=\psi$. For exact lower bands $\langle v_j|(\lambda-H)\psi\rangle=(\lambda-\varepsilon_j)\langle v_j|\psi\rangle=0$ and this first $Q$ removes nothing; for inexact ones it removes $-\langle u_j|H|\psi\rangle$.

For two directions $d_1,d_2$ orthogonal to $\psi$, put $xd\to xd_1+yd_2$. The denominator is $1$ plus second-order terms, which multiply a numerator of at least first order and so enter at third order. The $xy$ term of the numerator gives

$$\partial_x\partial_y\mathcal R=2\,\mathrm{Re}\langle d_1|H-\lambda|d_2\rangle .$$

At $\psi=v_m$ this Hessian has eigenvalues $2(\varepsilon_l-\varepsilon_m)$, $l>m$. At an eigenvector $v_l$ with $\varepsilon_l>\varepsilon_m$ the gradient vanishes too, but the curvature along $v_m$ is $2(\varepsilon_m-\varepsilon_l)<0$: a saddle (a maximum if $\varepsilon_l$ is the highest level), at which the stopping rule is nevertheless met.

## Preconditioner and second projection

At large $|k+G|$ the diagonal of $H-\lambda$ is dominated by $T_G=\tfrac12|k+G|^2$, which makes the Hessian stiff. Dividing each component of $\zeta$ by an estimate of that diagonal evens out the curvatures. The Teter–Payne–Allan form is diagonal in $G$:

$$K=\frac{p}{p+16x^4},\qquad p=27+18x+12x^2+8x^3,\qquad x=\frac{T_G}{E_{\rm kin}},$$

with $E_{\rm kin}$ the kinetic energy of $\psi_n$. It lies between 0 and 1. For small $x$, $1-K=16x^4/(p+16x^4)=\tfrac{16}{27}x^4+\dots$, so components with $T_G$ well below $E_{\rm kin}$ are nearly untouched. The mean of $x$ weighted by $|\psi_G|^2$ is 1 by definition, and at $x=1$ one has $K=65/81\approx0.80$. For large $x$ set $u=3/(2x)$. Then $p=8x^3(1+u+u^2+u^3)=8x^3(1-u^4)/(1-u)$, and

$$\frac1K=1+\frac{2x(1-u)}{1-u^4}=1+(2x-3)(1+u^4+\dots)=2(x-1)+\frac{81}{8x^3}+\dots,$$

where $2x\,u^4=2x\cdot81/(16x^4)$. Hence $K\approx E_{\rm kin}/[2(T_G-E_{\rm kin})]$, which up to the factor $E_{\rm kin}/2$ has the form of the inverse diagonal $1/(T_G+\bar V-\lambda)$ of $H-\lambda$, with $\bar V$ the mean potential and $E_{\rm kin}$ in the place of $\lambda-\bar V$. These two energies need not be close; the forms agree when $T_G$ is large against both. The constant factor drops out when $\phi$ is normalised.

The operator $K$ does not commute with $Q$, so $K\zeta$ has components on the $u_j$ and on $\psi$ even when $\zeta$ has none; $P_n$ removes them. Since $P_n\zeta_n=\zeta_n$,

$$g_n=\langle K\zeta_n|P_n|\zeta_n\rangle=\langle\zeta_n|K|\zeta_n\rangle>0 .$$

## The line minimum

Both $\psi$ and $\hat\phi$ lie in the range of $Q$ and are orthonormal, so $\psi(\theta)=\psi\cos\theta+\hat\phi\sin\theta$ stays in that range with norm $\cos^2\theta+\sin^2\theta=1$. With $z=\langle\hat\phi|H|\psi\rangle$ and $z+z^*=2c$,

$$E(\theta)=a\cos^2\theta+b\sin^2\theta+2c\sin\theta\cos\theta=\frac{a+b}2-\frac{b-a}2\cos2\theta+c\sin2\theta ,$$

by $\cos^2\theta=\tfrac12(1+\cos2\theta)$, $\sin^2\theta=\tfrac12(1-\cos2\theta)$ and $2\sin\theta\cos\theta=\sin2\theta$. Define $\theta_0$ by $R\cos2\theta_0=(b-a)/2$ and $R\sin2\theta_0=-c$, which is possible because the squares add to $R^2$. The addition theorem gives

$$E(\theta)=\frac{a+b}2-R\cos(2\theta-2\theta_0).$$

The minimum is at $\theta_0$ and the maximum $(a+b)/2+R$ at $\theta_0+\pi/2$. The two-argument arctangent returns the angle with these signs of sine and cosine. The energy drop is $R-(b-a)/2$, positive whenever $c\ne0$. For $|c|\ll b-a$ one has $\theta_0\approx-c/(b-a)$ and a drop $\approx c^2/(b-a)$, the Newton step along $\hat\phi$. If $R=0$ the energy is constant on the circle.

Two conditions limit shorter forms of this result. Setting $E'=0$ gives $\tan2\theta=2c/(a-b)$, which holds at both extrema. The principal arctangent has $\cos2\theta>0$, while the minimum has $\cos2\theta_0$ of the sign of $b-a$; for $b<a$ it returns the maximum. Second, the lower eigenvalue of $H$ in the plane of $\psi,\hat\phi$ is $(a+b)/2-\sqrt{(b-a)^2/4+|z|^2}$, which lies below $E(\theta_0)$ if $\mathrm{Im}\,z\neq0$. Replacing $\hat\phi$ by $e^{i\arg z}\hat\phi$ turns $z$ into $|z|$ and closes the difference.

By linearity $H\psi_{n+1}=H\psi_n\cos\theta+H\hat\phi_n\sin\theta$, so a step needs one application of $H$ (two FFTs) and two applications of $Q$, each costing of order $(m-1)N_G$ operations.

## Why the coupling is real and negative

Write $C=\cos\theta$, $S=\sin\theta$ for step $n$, and $t=-S\psi_n+C\hat\phi_n=\psi(\theta+\pi/2)$, a unit vector orthogonal to $\psi_{n+1}$. Inverting the rotation,

$$\psi_n=C\psi_{n+1}-St,\qquad\hat\phi_n=S\psi_{n+1}+Ct .$$

The stored direction is the projected one, $\phi_n=N_n\hat\phi_n$, so projecting off $\psi_{n+1}$ leaves $N_nCt$, and

$$\phi_{n+1}=\eta_{n+1}+\gamma_{n+1}N_nC\,t .$$

Expanding, $\langle t|H|\psi_{n+1}\rangle=SC(b-a)+C^2z-S^2z^*$. The real part is $\tfrac12(b-a)\sin2\theta+c\cos2\theta=\tfrac12E'(\theta)=0$ at the minimum. The imaginary part is $(C^2+S^2)\,\mathrm{Im}\,z=\mathrm{Im}\,z$.

Any $\phi$ in the range of $P_n$ obeys $\langle\phi|H|\psi_n\rangle=-\langle\phi|\zeta_n\rangle$, because $\langle\phi|\psi_n\rangle=0$ and $Q\phi=\phi$. At $n=0$, $\phi_0=\eta_0$ gives $z_0=-g_0/N_0$, which is real. Suppose $z_n$ is real. Then $\langle t|\zeta_{n+1}\rangle=-\langle t|H|\psi_{n+1}\rangle=0$, so $\langle\phi_{n+1}|\zeta_{n+1}\rangle=g_{n+1}$ and $z_{n+1}=-g_{n+1}/N_{n+1}$. Since $g_{n+1}>0$, $\phi_{n+1}$ cannot vanish. The induction holds for any $\gamma$ and for a $K$ that changes between steps. With $-2c>0$ the arctangent lies in $(0,\pi)$, so $0<\theta<\pi/2$; every rule for $\gamma$ descends, and the real rotation reaches the lower $2\times2$ eigenvalue. Descent by itself does not exclude ending at a saddle.

## The coefficient $\gamma$

The new direction should not spoil, to first order, the minimum just reached along $t$: the slope along $t$ must stay zero when $\psi_{n+1}$ moves along $\phi_{n+1}$. By the mixed derivative this reads $\mathrm{Re}\langle\phi_{n+1}|H-\lambda_{n+1}|t\rangle=0$. With $\eta\equiv\eta_{n+1}$,

$$\gamma=-\frac{\mathrm{Re}\langle\eta|H-\lambda_{n+1}|t\rangle}{N_nC\,\langle t|H-\lambda_{n+1}|t\rangle}.$$

In the denominator, $\langle t|H|t\rangle=E(\theta_0+\pi/2)$ is the maximum, so $\langle t|H-\lambda_{n+1}|t\rangle=2R$. From $R\sin2\theta=-c=g_n/N_n$ follows $2RSC=g_n/N_n$, and the denominator equals $g_n/S$.

In the numerator use $t=(C\psi_{n+1}-\psi_n)/S$ and $\Delta=\lambda_n-\lambda_{n+1}$. The definitions give $Q(H-\lambda_{n+1})\psi_{n+1}=-\zeta_{n+1}$ and $Q(H-\lambda_{n+1})\psi_n=-\zeta_n+\Delta\psi_n$. Also $\langle\eta|\psi_n\rangle=-S\langle\eta|t\rangle$, because $\eta\perp\psi_{n+1}$. Therefore

$$\langle\eta|H-\lambda_{n+1}|t\rangle=\frac{-Cg_{n+1}+\langle\eta|\zeta_n\rangle+\Delta S\langle\eta|t\rangle}{S},$$

and the factors $1/S$ cancel:

$$\gamma^{\rm exact}=\frac{C\,g_{n+1}-\mathrm{Re}\langle\eta|\zeta_n\rangle-\Delta S\,\mathrm{Re}\langle\eta|t\rangle}{g_n}.$$

It needs no further application of $H$ and no fixed $K$. It enforces conjugacy to the last direction only.

**Polak–Ribière.** Setting $C\to1$ and $\Delta S\to0$ gives $\gamma^{\rm PR}=(g_{n+1}-\mathrm{Re}\langle\eta|\zeta_n\rangle)/g_n$, with

$$\gamma^{\rm PR}-\gamma^{\rm exact}=\frac{(1-C)g_{n+1}+\Delta S\,\mathrm{Re}\langle\eta|t\rangle}{g_n}.$$

Let $\psi_n$ be at distance $s$ from a nondegenerate $v_m$. Then $\zeta$ and $\eta$ are $O(s)$, $g$ and $\Delta$ are $O(s^2)$, and $\theta\approx g_n/[N_n(b-a)]$ is $O(s)$, since $g_n/N_n=\langle\hat\phi_n|\zeta_n\rangle\le\|\zeta_n\|$ and $b-a$ is at least of the order of the gap above. Both numerator terms are $O(s^4)$, so the difference is $O(s^2)$. The rule `PR` uses $\max(\gamma^{\rm PR},0)$, which restarts along $\eta$ when the value is negative.

**Fletcher–Reeves.** $\gamma^{\rm FR}=g_{n+1}/g_n$ drops the cross term, so $\gamma^{\rm FR}-\gamma^{\rm PR}=\mathrm{Re}\langle\eta|\zeta_n\rangle/g_n$. Take fixed $K$ and the first step. Then $\langle\eta_1|\zeta_0\rangle=\langle\zeta_1|KP_1|\zeta_0\rangle$ and $P_1\zeta_0=\zeta_0-\psi_1\langle\psi_1|\zeta_0\rangle$, with $\langle\psi_1|\zeta_0\rangle=S\langle\hat\phi_0|\zeta_0\rangle=Sg_0/N_0$. The vector $K\zeta_0$ is a combination of $\eta_0=N_0\hat\phi_0$, $\psi_0$ and the $u_j$. All are orthogonal to $\zeta_1$, because $\hat\phi_0$ and $\psi_0$ lie in the plane of $\psi_1$ and $t$. What remains is

$$\gamma^{\rm FR}-\gamma^{\rm PR}=-\frac{S}{N_0}\,\mathrm{Re}\langle\zeta_1|K|\psi_1\rangle .$$

For $K=1$ this is zero. Otherwise $S/N_0=O(1)$ and the overlap is $O(s)$, so $\gamma^{\rm FR}-\gamma^{\rm exact}=As+Bs^2+\dots$ for a start $v_m+sw$. The linear term dominates only for $s\ll|A/B|$. If $K$ changes, $\langle\zeta_1|K_1|\zeta_0\rangle$ need not vanish and adds to the difference.

This part has derived the constrained step, its exact line minimum and the rules for $\gamma$, and has shown that every such rule lowers the energy, though descent alone does not exclude ending at a saddle. What remains is the effect of inexact lower bands, a worked example and the choice of settings.
